# Solution key: growth of a nitride layer on a nitrogen-saturated metal

## Question

A metal contact film is exposed to a nitrogen source that holds the nitrogen concentration at its surface at $c_s$. A nitride layer grows inward from the surface. At its inner boundary the nitride has concentration $c_1$, and the metal beyond it is uniformly saturated at $c_0$, with $c_s>c_1>c_0$. The diffusivity $D$ in the nitride is constant. Show by two different methods that the layer thickness is

$$\xi(t)=2g\sqrt{Dt},\qquad \sqrt{\pi}\,g\,e^{g^2}\operatorname{erf}(g)=S,\qquad S=\frac{c_s-c_1}{c_1-c_0},$$

and that $\xi^2\to 2DtS$ for small $g$. Evaluate the thickness for the model data given below, and state what each method assumes.

## Common formulation (4 marks)

**Conventions.** The coordinate $x$ runs from the outer surface, $x=0$, into the metal. Concentrations count nitrogen atoms per unit volume. The metal atoms are immobile and have the same number density in both phases, so the surface stays at $x=0$. The layer has zero thickness at $t=0$, and the film is thick enough that some saturated metal remains at the times considered.

**Inside the layer**, for $0<x<\xi(t)$, Fick's second law with constant $D$ gives

$$\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial x^2},\qquad c(0,t)=c_s,\qquad c(\xi,t)=c_1. \tag{1}$$

**At the moving boundary**, an advance $d\xi$ turns metal of concentration $c_0$ into nitride of concentration $c_1$. This takes $(c_1-c_0)\,d\xi$ nitrogen atoms per unit area. The metal is uniform, so there is no flux on its side, and the whole amount arrives through the nitride:

$$(c_1-c_0)\frac{d\xi}{dt}=-D\left.\frac{\partial c}{\partial x}\right|_{x=\xi}. \tag{2}$$

Here the derivative is taken on the nitride side.

## First derivation: similarity variable (8 marks)

**Step 1. Reduce the diffusion equation.** Look for a solution that depends on position and time through one variable:

$$c(x,t)=f(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}}.$$

The chain rule gives

$$\frac{\partial c}{\partial t}=-\frac{\eta}{2t}f'(\eta),\qquad \frac{\partial^2 c}{\partial x^2}=\frac{1}{4Dt}f''(\eta).$$

Equation (1) becomes $f''+2\eta f'=0$. Hence $f'$ is proportional to $e^{-\eta^2}$. A second integration with $f(0)=c_s$ gives

$$f(\eta)=c_s-B\operatorname{erf}(\eta).$$

**Step 2. Find the form of the growth law.** Since $c_s\neq c_1$, the constant $B$ is not zero and $f$ is strictly monotonic. It therefore takes the value $c_1$ at a single value of $\eta$, which we call $g$. The boundary condition at $x=\xi(t)$ holds at every $t>0$, so

$$\frac{\xi(t)}{2\sqrt{Dt}}=g,\qquad B=\frac{c_s-c_1}{\operatorname{erf}(g)}.$$

The parabolic law $\xi=2g\sqrt{Dt}$ follows, and the profile is

$$c(x,t)=c_s-(c_s-c_1)\frac{\operatorname{erf}\!\left(x/2\sqrt{Dt}\right)}{\operatorname{erf}(g)}. \tag{3}$$

**Step 3. Apply the interface balance.** The flux arriving at the boundary is

$$-D\left.\frac{\partial c}{\partial x}\right|_{\xi}=B\sqrt{\frac{D}{\pi t}}\;e^{-g^2},$$

while $d\xi/dt=g\sqrt{D/t}$. Equation (2) becomes

$$(c_1-c_0)\,g=\frac{c_s-c_1}{\sqrt{\pi}\operatorname{erf}(g)}\,e^{-g^2}.$$

Rearrangement gives the required condition:

$$\boxed{\sqrt{\pi}\,g\,e^{g^2}\operatorname{erf}(g)=\frac{c_s-c_1}{c_1-c_0}=S.} \tag{4}$$

**Step 4. Show that there is one root.** For $g>0$ the factors $g$, $e^{g^2}$ and $\operatorname{erf}(g)$ are positive and increasing. Their product rises continuously from zero without bound. Each $S>0$ therefore fixes one positive $g$.

**Step 5. Take the limit.** As $S\to0$ the root $g$ also goes to zero. Then $e^{g^2}\to1$ and $\operatorname{erf}(g)/g\to2/\sqrt{\pi}$, so the left side of (4) approaches $2g^2$ in ratio. With $\xi^2=4g^2Dt$,

$$\xi^2\to2Dt\,\frac{c_s-c_1}{c_1-c_0}.$$

In the same limit, at fixed $s=x/\xi$, the ratio $\operatorname{erf}(gs)/\operatorname{erf}(g)$ tends to $s$. The profile (3) becomes a straight line from $c_s$ to $c_1$.

## Second derivation: series built from the moving boundary (10 marks)

This method starts at the interface. It prescribes a boundary path, constructs the concentration field which that path requires, and then reads off the concentration at the outer surface.

**Step 1. Construct the field.** For a path $\xi(t)$ define

$$u_n(x,t)=\frac{1}{(2n)!\,D^n}\frac{\partial^n}{\partial t^n}\bigl[x-\xi(t)\bigr]^{2n},\qquad n=0,1,2,\ldots$$

and write

$$c(x,t)=c_1+(c_1-c_0)\sum_{n=1}^{\infty}u_n(x,t). \tag{5}$$

**Step 2. Check the diffusion equation.** Two differentiations with respect to $x$ lower the power by two, so

$$D\frac{\partial^2u_n}{\partial x^2}=\frac{1}{(2n-2)!\,D^{n-1}}\frac{\partial^n}{\partial t^n}(x-\xi)^{2n-2}=\frac{\partial u_{n-1}}{\partial t}.$$

Summing over $n\ge1$, and using $u_0=1$, whose time derivative is zero, shows that (5) satisfies Fick's second law, provided that the series may be differentiated term by term.

**Step 3. Check both interface conditions.** At $x=\xi$ the function $(x-\xi)^{2n}$ has a zero of order $2n$. After $n$ time derivatives it still vanishes there for $n\ge1$, so $c(\xi,t)=c_1$. For the gradient,

$$\frac{\partial u_n}{\partial x}=\frac{1}{(2n-1)!\,D^n}\frac{\partial^n}{\partial t^n}(x-\xi)^{2n-1}.$$

At the interface this vanishes for $n\ge2$, because then $2n-1>n$. The term $n=1$ gives $-(d\xi/dt)/D$. Therefore

$$-D\left.\frac{\partial c}{\partial x}\right|_{\xi}=(c_1-c_0)\frac{d\xi}{dt},$$

which is the balance (2).

**Step 4. Choose the path and establish convergence.** Take $\xi=2g\sqrt{Dt}$ with $g>0$. Fix $t_0>0$ and a bound $|x|\le X$, allowing complex $x$. In the disc $|\tau-t_0|\le t_0/2$ of complex time the path is analytic, and $|x-\xi(\tau)|$ has a finite bound $M$. For $|t-t_0|<t_0/4$, Cauchy's estimate on a circle of radius $t_0/4$ about $t$ gives

$$|u_n|\le\frac{n!}{(2n)!}\left(\frac{4M^2}{Dt_0}\right)^n.$$

The ratio of successive bounds is $4M^2/(Dt_0)$ divided by $2(2n+1)$, which tends to zero. The series converges uniformly in this region. Its terms are analytic, so Weierstrass's theorem permits the differentiation used in Step 2.

**Step 5. Read off the surface concentration.** At $x=0$ the bracket is $\xi^{2n}=(4g^2Dt)^n$. Its $n$th time derivative is $n!\,(4g^2D)^n$, which is independent of time. The chosen path thus maintains a constant surface concentration, as the problem demands. Setting this concentration equal to $c_s$ gives

$$S=\frac{c_s-c_1}{c_1-c_0}=\sum_{n=1}^{\infty}\frac{n!}{(2n)!}(2g)^{2n}. \tag{6}$$

**Step 6. Sum the series.** Let $I_m=\int_0^1(1-u^2)^m\,du$. Integration by parts gives $I_m=2m(I_{m-1}-I_m)$ for $m\ge1$. With $I_0=1$ this yields

$$I_m=\frac{4^m(m!)^2}{(2m+1)!}.$$

Setting $m=n-1$ turns each term of (6) into

$$\frac{n!}{(2n)!}(2g)^{2n}=\frac{2g^{2n}}{(n-1)!}\,I_{n-1}.$$

All terms are positive, so sum and integral may be exchanged:

$$S=2g^2\int_0^1\sum_{n=1}^{\infty}\frac{[g^2(1-u^2)]^{n-1}}{(n-1)!}\,du=2g^2\int_0^1e^{g^2(1-u^2)}\,du.$$

The substitution $v=gu$ gives

$$S=2g\,e^{g^2}\int_0^g e^{-v^2}\,dv=\sqrt{\pi}\,g\,e^{g^2}\operatorname{erf}(g).$$

This is condition (4), obtained without solving an equation for the profile.

**Step 7. Take the limit.** The first terms of (6) are

$$S=2g^2+\tfrac43g^4+O(g^6).$$

Inversion for small $S$ and multiplication of $g^2$ by $4Dt$ give

$$\boxed{\xi^2=2DtS\left[1-\frac{S}{3}+O(S^2)\right].} \tag{7}$$

The leading term is the required law. Since every term in (6) is positive, $2g^2<S$ for every $S>0$. The law $\xi^2=2DtS$ therefore overestimates the thickness given by (4).

## Evaluation for a model film (4 marks)

The nitride is a model material with these assumed parameters:

| Quantity | Assumed value |
|---|---|
| $c_s$ | 5 × 10²² cm$^{-3}$ |
| $c_1$ | 4 × 10²² cm$^{-3}$ |
| $c_0$ | 10²² cm$^{-3}$ |
| $D$ | 10⁻¹³ cm$^2$ s$^{-1}$ |

The growth time is 600 s.

1. The concentration ratio is $S=$ 0.333.
2. The root of (4) is $g=$ 0.388.
3. The thickness is $\xi=2g\sqrt{Dt}=$ 60.1 nm.
4. The small-$g$ law gives $\sqrt{2DtS}=$ 63.2 nm, which is larger by 5.2 percent.

**Check by nitrogen inventory.** Integrating (1) across the layer and using (2) gives

$$\frac{d}{dt}\int_0^{\xi}(c-c_0)\,dx=-D\left.\frac{\partial c}{\partial x}\right|_{x=0}=B\sqrt{\frac{D}{\pi t}}.$$

The nitrogen taken up through the surface per unit area is therefore $2B\sqrt{Dt/\pi}=$ 2.10 × 10¹⁷ cm$^{-2}$. Direct integration of profile (3) over the layer, after subtraction of $c_0$, gives 2.10 × 10¹⁷ cm$^{-2}$. The two amounts agree.

## What each route assumes (4 marks)

**Both routes** use the following premises:

- Diffusion is one-dimensional, and $D$ is constant in the layer.
- The concentrations $c_s$, $c_1$ and $c_0$ are constant, with $c_s>c_1>c_0$. Fixing $c_1$ at the boundary leaves no separate interface-reaction resistance.
- The metal is uniform at $c_0$, so it carries no nitrogen flux.
- The metal atoms are immobile and have equal number density in the two phases.
- The layer starts with zero thickness and has not consumed the film.

**The first route** assumes that the concentration depends on $x/\sqrt{t}$ alone. The parabolic growth law is then a consequence of the fixed value $c_1$ at the boundary.

**The second route** assumes the parabolic path and leaves the shape of the profile open. It also uses the analyticity of this path for $t>0$, which justifies the series. The constant surface concentration is then a consequence.

**The two profiles coincide.** On the parabolic path, $(x-\xi)^{2n}$ scales as length to the power $2n$ when $x$ and $\sqrt{t}$ are stretched together, and $n$ time derivatives remove this scaling. The sum in (5) therefore depends on $\eta$ alone and satisfies $f''+2\eta f'=0$. For the same $g$, it has the same value and slope at $\eta=g$ as (3), so the two solutions are equal.

**The small-$g$ law** adds one premise to either route: $S\to0$, meaning that the concentration drop across the layer is small compared with the concentration step at its inner boundary.